# Junction potential and peak lateral field in a dual-material gate transistor

A thin silicon film lies between two identical gates. Each gate is made of two metals that touch at $x=0$: metal 1, with work function $W_1$, covers the source side over a length $L_1$, and metal 2, with work function $W_2$, covers the drain side over a length $L_2$. Both metals are at the same gate voltage $V_G$, measured from the source. The film has thickness $2a$ and acceptor density $N_A$, and each oxide has thickness $t$. The permittivities are $\varepsilon_s$ for silicon and $\varepsilon_o$ for the oxide.

The transistor is an n-channel device below threshold. The film is fully depleted, and the charge of mobile electrons is neglected until part (f). The potential $\varphi$ is zero in neutral p-type silicon in equilibrium with the source, the lateral field is $E_x=-\varphi'$, and a prime means $d/dx$.

## (a) The equation under one metal

**Derive a one-dimensional equation for the film potential under metal $j$. Identify its decay length and the potential the film would have if that metal were infinitely long.**

Let $y$ run from the middle of the film, $y=0$, to its upper surface, $y=a$. The fixed charge density is $-qN_A$, so Poisson's equation in the film is

$$\varepsilon_s\left(\frac{\partial^2\varphi}{\partial x^2}+\frac{\partial^2\varphi}{\partial y^2}\right)=qN_A .$$

Integrate over the half film. By symmetry $\partial\varphi/\partial y=0$ at $y=0$, so the second term leaves its value at the surface. The first approximation is to treat $\varphi$ as uniform over the depth:

$$\varepsilon_s a\,\varphi''+\varepsilon_s\left.\frac{\partial\varphi}{\partial y}\right|_{y=a}=qN_Aa .$$

The normal displacement is continuous at the oxide. On the scale of $\varphi$ the gate sits at $V_G-V_{FBj}$, where $V_{FBj}=(W_j-W_s)/q$ and $W_s$ is the work function of the neutral film. The second approximation is to let the potential vary linearly across the oxide, which drops the lateral flux there:

$$\varepsilon_s\left.\frac{\partial\varphi}{\partial y}\right|_{y=a}=\frac{\varepsilon_o}{t}\left(V_G-V_{FBj}-\varphi\right).$$

Insert this and divide by $\varepsilon_s a$:

$$\varphi''=\frac{\varepsilon_o}{\varepsilon_s a t}\left[\varphi-\left(V_G-V_{FBj}-\frac{qN_Aat}{\varepsilon_o}\right)\right].$$

Hence

$$\varphi''=\frac{\varphi-\varphi_j}{\lambda^2},\qquad \lambda^2=\frac{\varepsilon_s a t}{\varepsilon_o},\qquad \varphi_j=V_G-V_{FBj}-\frac{qN_Aat}{\varepsilon_o}.$$

Far from any end $\varphi''=0$ and $\varphi=\varphi_j$, so $\varphi_j$ is the long-segment value. The decay length does not contain the work function: with the same film and oxide under both metals there is one $\lambda$. Gate voltage and doping cancel in the difference

$$\Delta\equiv\varphi_2-\varphi_1=V_{FB1}-V_{FB2}=\frac{W_1-W_2}{q}.$$

## (b) Two long segments

**Both segments are many decay lengths long. Find the potential and the lateral field at the junction.**

Two matching conditions are needed. The potential is continuous, since a jump would mean an infinite field. Integrating the equation of part (a) from $-\eta$ to $\eta$ gives

$$\varphi'(\eta)-\varphi'(-\eta)=\int_{-\eta}^{\eta}\frac{\varphi-\varphi_j}{\lambda^2}\,dx .$$

The integrand is finite, so the right side vanishes with $\eta$, and $\varphi'$ is continuous too. This assumes that no sheet of charge crosses the film at $x=0$.

The general solution in each segment is $\varphi_j$ plus a combination of $e^{x/\lambda}$ and $e^{-x/\lambda}$. The potential must approach $\varphi_j$ deep inside a long segment, so each side keeps the term that decays away from the junction:

$$\varphi=\varphi_1+Ae^{x/\lambda}\quad(x<0),\qquad \varphi=\varphi_2-Be^{-x/\lambda}\quad(x>0).$$

Continuity of $\varphi'$ gives $A/\lambda=B/\lambda$, so $A=B$. Continuity of $\varphi$ gives $\varphi_1+A=\varphi_2-A$, so $A=\Delta/2$. Therefore

$$\boxed{\varphi(0)=\frac{\varphi_1+\varphi_2}{2}},\qquad \varphi'(x)=\frac{\Delta}{2\lambda}e^{-|x|/\lambda},\qquad \boxed{|E_x(0)|=\frac{|\varphi_2-\varphi_1|}{2\lambda}=\frac{|W_1-W_2|}{2q\lambda}} .$$

The mean comes from equal stiffness on the two sides. Each segment pulls the junction towards its own value with a slope equal to the mismatch divided by $\lambda$. With the same $\lambda$, the slopes agree when the mismatches are equal.

If $W_1>W_2$, then $\varphi'(0)>0$ and $E_x(0)<0$. The force on an electron, $-qE_x$, then points towards the drain.

## (c) In what sense is this a peak?

**Show that the junction field is a local maximum in magnitude, and compare it with the field at the drain end.**

Take $\Delta>0$. Just left of the junction $\varphi''=(\varphi(0)-\varphi_1)/\lambda^2=\Delta/(2\lambda^2)>0$, so $\varphi'$ is rising. Just right of it $\varphi''=(\varphi(0)-\varphi_2)/\lambda^2=-\Delta/(2\lambda^2)<0$, so $\varphi'$ is falling. The slope has a cusp-shaped maximum at $x=0$. For $\Delta<0$ both signs reverse, and $|\varphi'|$ again peaks there.

This is a statement about the neighbourhood of the junction. Let the film end at potential $\varphi_D$ at the drain. In a long segment the potential near that end is $\varphi_2+(\varphi_D-\varphi_2)e^{-(L_2-x)/\lambda}$, and the slope at the end is $(\varphi_D-\varphi_2)/\lambda$. For $\Delta>0$ it exceeds the junction slope whenever $\varphi_D-\varphi_2>\Delta/2$.

The second metal nevertheless lowers the drain-end field. With metal 1 along the whole gate and all else held fixed, that field would be $(\varphi_D-\varphi_1)/\lambda$. The reduction is $\Delta/\lambda$, twice the junction peak.

## (d) Finite segments and unequal decay lengths

**Let the film end at potentials $\varphi_S$ and $\varphi_D$, and let the decay lengths be $\lambda_1$ and $\lambda_2$. Find the junction potential, and say when the mean rule and the local peak fail.**

Write $S=\varphi_S-\varphi_1$, $D=\varphi_D-\varphi_2$ and $\alpha_j=L_j/\lambda_j$. The solutions with the right values at both ends of each segment are

$$\varphi-\varphi_1=\frac{[\varphi(0)-\varphi_1]\sinh\frac{x+L_1}{\lambda_1}-S\sinh\frac{x}{\lambda_1}}{\sinh\alpha_1},\qquad
\varphi-\varphi_2=\frac{[\varphi(0)-\varphi_2]\sinh\frac{L_2-x}{\lambda_2}+D\sinh\frac{x}{\lambda_2}}{\sinh\alpha_2}.$$

Differentiate and set $x=0$:

$$\varphi'(0^-)=\frac{[\varphi(0)-\varphi_1]\cosh\alpha_1-S}{\lambda_1\sinh\alpha_1},\qquad
\varphi'(0^+)=\frac{D-[\varphi(0)-\varphi_2]\cosh\alpha_2}{\lambda_2\sinh\alpha_2}.$$

With the same film under both metals the slopes must be equal. Collecting $\varphi(0)$ on the left,

$$\varphi(0)\left[\frac{\coth\alpha_1}{\lambda_1}+\frac{\coth\alpha_2}{\lambda_2}\right]=\frac{\varphi_1\coth\alpha_1}{\lambda_1}+\frac{\varphi_2\coth\alpha_2}{\lambda_2}+\frac{S}{\lambda_1\sinh\alpha_1}+\frac{D}{\lambda_2\sinh\alpha_2}.$$

*Long segments, unequal decay lengths.* Here $\coth\alpha_j\to1$ and $1/\sinh\alpha_j\to0$. Multiplying by $\lambda_1\lambda_2$,

$$\varphi(0)=\frac{\lambda_2\varphi_1+\lambda_1\varphi_2}{\lambda_1+\lambda_2},\qquad \varphi'(0)=\frac{\varphi(0)-\varphi_1}{\lambda_1}=\frac{\Delta}{\lambda_1+\lambda_2}.$$

The segment with the shorter decay length holds the junction closer to its own value. For $\Delta\neq0$ the plain mean requires $\lambda_1=\lambda_2$.

*One decay length, long but finite segments.* With $1/\sinh\alpha_j\simeq2e^{-\alpha_j}$ and $\coth\alpha_j\simeq1$, the leading correction is

$$\varphi(0)\simeq\frac{\varphi_1+\varphi_2}{2}+Se^{-\alpha_1}+De^{-\alpha_2}.$$

The left slope is $\varphi'(0)\simeq[\varphi(0)-\varphi_1-2Se^{-\alpha_1}]/\lambda$ to the same order, hence

$$\varphi'(0)\simeq\frac{\Delta}{2\lambda}+\frac{De^{-\alpha_2}-Se^{-\alpha_1}}{\lambda}.$$

The two ends add in the potential and oppose each other in the slope.

*One decay length, equal segments of any length.* Setting $\alpha_1=\alpha_2=\alpha$ and dividing by $2\coth\alpha$,

$$\varphi(0)=\frac{\varphi_1+\varphi_2}{2}+\frac{S+D}{2\cosh\alpha}.$$

Take $\Delta>0$ and $\varphi_D\ge\varphi_S$, which makes the junction slope positive. By the argument of part (c), this slope is a local peak while $\varphi(0)$ lies between $\varphi_1$ and $\varphi_2$. For $S+D>0$ this means $\cosh\alpha>(S+D)/\Delta$. In shorter segments the tails of source and drain lift the junction above $\varphi_2$, and the local peak is gone.

## (e) A worked example

**Evaluate the results at 300 K for $2a=6$ nm, $t=1.5$ nm of SiO$_2$, $L_1=L_2=30$ nm, $W_1=4.8$ eV, $W_2=4.4$ eV, $V_G=0.2$ V and a drain bias of 0.5 V.**

The relative permittivities are 11.7 and 3.9, so

$$\lambda=\sqrt{\frac{11.7}{3.9}\times3\times1.5}\ \text{nm}=3.67\ \text{nm},\qquad \frac{L}{\lambda}=8.16 .$$

Take $N_A=10^{17}$ cm$^{-3}$, an electron affinity of 4.05 eV, a gap of 1.12 eV and an intrinsic density $n_i=10^{10}$ cm$^{-3}$. The film work function is the affinity plus half the gap plus $k_BT\ln(N_A/n_i)$, so $W_s=(4.05+0.56+0.4167)$ eV $=5.0267$ eV. The gate drives $V_G-V_{FBj}$ are 0.4267 V and 0.8267 V, and the depletion term is 2.1 mV. The long-segment values are therefore $\varphi_1=0.4246$ V and $\varphi_2=0.8246$ V. Then

$$\varphi(0)=\frac{0.4246+0.8246}{2}\ \text{V}=0.6246\ \text{V},\qquad |E_x(0)|=\frac{0.400\ \text{V}}{2\times3.674\ \text{nm}}=0.0544\ \text{V/nm}=0.544\ \text{MV/cm}.$$

One decay length away the field has fallen to 0.200 MV/cm.

The source and drain ends are at 1.0119 V and 1.5119 V, found from non-degenerate statistics with $10^{20}$ donors per cm$^3$. That is a rough treatment of such heavy doping, but the end mismatches $S$ and $D$ reach the junction multiplied by $e^{-L/\lambda}\approx2.84\times10^{-4}$. With $S=0.587$ V and $D=0.687$ V the predicted shift is 0.36 mV. A finite-difference solution of the equation of part (a) gives the same shift and a junction field of 0.544 MV/cm.

The drain-end field in this model is $0.687\ \text{V}/3.674\ \text{nm}=1.87$ MV/cm, more than three times the junction peak. The model gives the drain itself no depletion layer. Such a layer would take up part of the potential drop and lower this figure, which is therefore cruder than the junction field.

Two variations, with the other inputs fixed, show the conditions at work.

- For 5 nm segments, $\cosh(5/3.674)=2.08$, below $(S+D)/\Delta=1.2746/0.400=3.19$. The junction potential is 0.931 V, above $\varphi_2$, and the numerical slope keeps rising through the junction. In this model the local peak needs segments longer than about 6.7 nm. That limit rests on the cusp in the slope. When the depth of the film is resolved, as in part (f), the slope is smooth, the source and drain tails shift the peak, and the length at which it vanishes depends on the depth: roughly 5 nm at the surface, 10 nm in the average over the depth and 13 nm at the centre.
- For $\lambda_2=5.20$ nm under metal 2, with $\varphi_1$ and $\varphi_2$ held fixed, the weighted mean is 0.590 V and the numerical solution gives 0.592 V. The 2 mV difference is mostly the drain tail, which is larger because $L_2/\lambda_2$ has fallen to 5.8. The plain mean would be wrong by about 32 mV.

## (f) What the single decay length leaves out

**Solve the two-dimensional electrostatic problem for a gate step between long segments. Which of the two results survives? Then estimate the effects of mixed metals and mobile electrons.**

*Two dimensions.* The fixed charge adds a part independent of $x$, so the $x$-dependent part obeys Laplace's equation. Let the gate potential be $e^{ikx}$. The symmetric solution in the film is $A\cosh(ky)\,e^{ikx}$. At height $u$ above the film surface, the oxide solution is $[A\cosh(ka)\cosh(ku)+C\sinh(ku)]e^{ikx}$, which matches the film at $u=0$. Continuity of displacement gives $\varepsilon_okC=\varepsilon_skA\sinh(ka)$. Requiring unit amplitude at the gate, $u=t$, gives the amplitude at the film surface:

$$T(k)=A\cosh(ka)=\frac{1}{\cosh(kt)+\dfrac{\varepsilon_s}{\varepsilon_o}\sinh(kt)\tanh(ka)} .$$

At the centre of the film the amplitude is $T/\cosh(ka)$, and its average over the depth is $T\tanh(ka)/(ka)$.

The derivative of the gate step is $\Delta\,\delta(x)=(\Delta/2\pi)\int_{-\infty}^{\infty}e^{ikx}dk$. Each Fourier component is multiplied by $T$, so at the surface

$$\varphi'(x)=\frac{\Delta}{\pi}\int_0^\infty T(k)\cos(kx)\,dk,\qquad \varphi'(0)=\frac{\Delta}{\pi}\int_0^\infty T(k)\,dk .$$

The slope is even in $x$. Half of the total change therefore occurs on each side, and the junction potential is still the mean of the two long-segment values at that depth. The mean rule does not rest on the single decay length. The field does.

When $\varepsilon_s/\varepsilon_o$ is large at fixed thicknesses, the $k$ that matter are small. Then $\cosh(kt)\to1$, $\sinh(kt)\tanh(ka)\to k^2at$ and $T\to1/(1+k^2\lambda^2)$. The integral becomes $\pi/(2\lambda)$ and part (b) returns. With a permittivity ratio of $10^4$, the surface field is 1.007 times the one-length value.

For silicon and SiO$_2$ the ratio is 3. The integrals give 0.59 MV/cm at the surface, 0.41 MV/cm averaged over the depth and 0.35 MV/cm at the centre. A two-dimensional grid solution with source and drain included agrees with all three to within 0.1%. Relative to 0.544 MV/cm, the surface field is 9% higher, the average 24% lower and the centre 36% lower. The one-length formula is thus an estimate of the field in this film, good to some tens of per cent.

The grid solution puts the surface potential at the junction at 0.6254 V, within 1 mV of the mean. The slowest decay follows from the pole of $T$ at $k=i/\Lambda$, where $\tan(a/\Lambda)\tan(t/\Lambda)=\varepsilon_o/\varepsilon_s$. This gives $\Lambda=4.15$ nm, so the ends reach further than $\lambda=3.67$ nm suggests.

*Mixed metals.* Suppose the gate work function changes linearly over a width $w$ centred on the junction. In the one-length model each small step $(\Delta/w)\,ds$ at position $s$ adds a slope $(\Delta/w)\,ds\,e^{-|s|/\lambda}/(2\lambda)$ at $x=0$. Summing,

$$\varphi'(0)=\frac{\Delta}{w}\int_{-w/2}^{w/2}\frac{e^{-|s|/\lambda}}{2\lambda}\,ds=\frac{\Delta}{w}\left(1-e^{-w/2\lambda}\right).$$

For $w\ll\lambda$ this returns $\Delta/(2\lambda)$. For $w=2$ nm the peak falls to 0.48 MV/cm, 12% below the abrupt value.

*Mobile electrons.* An electron density $n$ adds $qn/\varepsilon_s$ to the right side of the equation for $\varphi''$. The local shift is of order $qn\lambda^2/\varepsilon_s$, which is 2.1 mV at $n=10^{17}$ cm$^{-3}$. A drift-diffusion solution with constant mobility gives $1.5\times10^{10}$ cm$^{-3}$ in the middle of segment 1, so the shift there is negligible. The junction field stays at 0.544 MV/cm at 300 K, and also at 400 K with work functions and band gap held fixed.

At $V_G=0.8$ V the electrons matter. With constant mobility the junction potential falls 30 mV below the mean of the $\varphi_j$, and the field drops to 0.50 MV/cm. These two figures depend on the transport model, since constant mobility lets electrons cross the junction at about 11 times the saturation velocity. With a mobility that saturates at $10^7$ cm/s they become about 60 mV and 0.53 MV/cm. The boxed results belong to the subthreshold regime.

## (g) Comparison with a real transistor

**Which physical effects would change the reading of these numbers in a real silicon device?**

The parameters are rough but plausible for a thin-film silicon transistor. The drain bias of 0.5 V is on the low side, and many advanced gates use a high-permittivity insulator in place of plain SiO$_2$. Real devices break both approximations of part (a), the uniform potential over the depth of the film and the neglect of lateral flux in the oxide. Together these lower the average junction field by 24% here. A real metal boundary also has some width. The 12% loss found for 2 nm of mixing belongs to the one-length model, where the slope has a cusp at the junction. In two dimensions the oxide has already smoothed the step. A linear ramp of width $w$ multiplies $T(k)$ by $\sin(kw/2)/(kw/2)$, and for 2 nm the loss is then about 9% at the film surface and 3% in the average over the depth.

The junction step is 0.40 eV, well below the silicon gap of 1.12 eV. This step alone therefore opens no window for band-to-band tunnelling, and an electron crossing it does not gain enough energy to create a pair. The full rise from segment 1 to the drain end is about 1.1 eV, equal to the gap within the accuracy of the drain-end potential. But this rise consists of two steps 30 nm apart, one at the junction and one at the drain, and that is too long a path for appreciable direct tunnelling. At the drain end alone the rise is $\varphi_D-\varphi_2=0.69$ V, so no tunnelling window is open there at this bias. In this model the band edges overlap when that rise exceeds 1.12 V, at a drain bias of about 0.9 V. The bottom of the drain conduction band is filled, so empty final states appear only near 0.97 V.

Transport is affected more than electrostatics. A mobility of 300 cm$^2$/Vs would give a drift velocity at the junction 16 times the saturation velocity of $10^7$ cm/s, so constant mobility fails there. Carrying the computed current at the saturated velocity would require about $1.4\times10^{10}$ electrons per cm$^3$, still far below the doping, so below threshold the potential is unaffected.

Confinement raises the lowest electron level by about 11 meV for hard walls in a (100) film, where the longitudinal mass 0.92 lies along the normal. In a (110) film the mass along the normal is 0.315 and the shift is about 33 meV. The film thickness is the same under both metals, so this shift cancels in $\Delta$. Beside the junction the field averaged across the oxide is about $0.20\ \text{V}/1.5\ \text{nm}=1.3$ MV/cm, against a breakdown field of roughly 10 MV/cm for SiO$_2$. This average does not describe the immediate edge where the metals meet, where an abrupt step concentrates the field. Nor is it the largest average in the device: at the drain end the same estimate gives $(1.512-0.827)\ \text{V}/1.5\ \text{nm}=4.6$ MV/cm. A depletion layer in the drain would lower this value too.

The numerical output below lists the inputs and the main results.

## Values computed for the example and the checks

```
film, oxide thickness: 6.0, 1.5 nm
length of each segment: 30 nm
relative permittivity Si, SiO2: 11.7, 3.9
work functions 1, 2: 4.8, 4.4 eV
affinity, gap of Si: 4.05, 1.12 eV
film acceptors: 1e+17 cm^-3
source/drain donors: 1e+20 cm^-3
intrinsic density at 300 K: 1e+10 cm^-3
gate, drain bias: 0.2, 0.5 V
gate drives V_G-V_FB 1, 2: 0.4267, 0.8267 V
depletion term: 2.09 mV
decay length: 3.674 nm
segment length / decay length: 8.16
long-segment values 1, 2: 0.4246, 0.8246 V
source, drain end potential: 1.0119, 1.5119 V
junction potential, mean rule: 0.6246 V
junction potential, line solution: 0.6250 V
end shift, leading formula: 0.363 mV
end shift, line solution: 0.363 mV
peak field, formula: 0.5443 MV/cm
peak field, line solution: 0.5444 MV/cm
field one decay length away: 0.2002 MV/cm
drain-end field, one-length: 1.871 MV/cm
short segments: 5 nm each
  junction potential: 0.9313 V (no local peak)
unequal decay lengths: 3.674, 5.196 nm
  junction potential: 0.5922 V
  weighted-mean formula: 0.5903 V
  junction field formula: 0.4509 MV/cm
mixed metals over 2 nm: 0.4765 MV/cm
2D junction surface potential: 0.6254 V
2D decay length, tangent equation: 4.151 nm
2D decay length, grid: 4.150 nm
2D field surface: grid 0.5947, integral 0.5945 MV/cm
2D field film mean: grid 0.4133, integral 0.4131 MV/cm
2D field centre: grid 0.3485, integral 0.3483 MV/cm
2D surface / one-length field: 1.092
same ratio at eps_si/eps_ox = 1e+04: 1.007
with electrons, 300 K:
  potential minus mean rule: 0.361 mV
  junction field: 0.5444 MV/cm
with electrons, 400 K:
  potential minus mean rule: 0.357 mV
  junction field: 0.5444 MV/cm
with electrons, 300 K, gate 0.8 V:
  potential minus mean rule: -30.148 mV
  junction field: 0.5035 MV/cm
electrons mid segment 1, 300 K: 1.50e+10 cm^-3
electrons at junction, 300 K: 1.03e+09 cm^-3
density if velocity saturates: 1.40e+10 cm^-3
mobility, v_sat: 300 cm2/Vs, 1e+07 cm/s
mobility*field/v_sat: 16.3
confinement energy (mass 0.92): 11.4 meV
oxide field beside junction: 1.33 MV/cm
junction step vs gap: 0.40 eV vs 1.12 eV
segment 1 value to drain end: 1.087 eV
```
